Glide-line extinctions in surface diffraction

Result. If a surface has a glide line along the mesh edge a, the beams (h,0) with odd h have zero amplitude

• in single scattering, for every energy and every direction of incidence;
• in multiple scattering, whenever the plane of incidence is parallel to the glide line. Normal incidence is included.

The premises are listed first. Both statements are then derived and applied to a model of Rh(1 0 0)-(2×2)p4g-O.

1. Premises and conventions

Axes. x and y lie in the surface and z points out of it. The primitive surface mesh is rectangular or square, with edge a along x and edge b along y.

Beams. The incident wave has wavenumber p, with p² = 2mE/ħ², and the surface-parallel wavevector K = (Kx, Ky). The mesh periodicity allows outgoing waves with parallel wavevectors K + g, where

g = 2π(h/a, k/b), with h and k integers.

The outgoing wave with these indices is the beam (h,k). Its normal wavenumber is

κ_hk = √(p² − |K + g|²),

taken positive real for a propagating beam and positive imaginary for an evanescent one.

Scattering. The wave is scalar, so the scattering is independent of spin. The scattering is also taken to be elastic. The wave obeys

(∇² + p²)ψ = Uψ, with U = 2mE_pot/ħ²,   (1)

where E_pot(r) is the potential energy of the electron.

U has the periodicity of the mesh and vanishes above the surface. For a given incident wave, the solution of (1) with outgoing scattered waves is taken to be unique.

Glide symmetry. The origin lies on the glide line. The glide operation is

G: (x, y, z) → (x + a/2, −y, z),

and U(Gr) = U(r). This premise concerns the overlayer and the substrate together, since both contribute to U.

2. Single scattering

In single scattering, the amplitude of beam (h,k) is proportional to

F_hk = (1/ab) ∫ D(z) U(x,y,z) exp[−i(2πhx/a + 2πky/b + sz)] dx dy dz.   (2)

The x and y integrals run over one mesh. The normal wavevector transfer is s = κ_hk + κ_00, and D(z) is a damping factor that depends on depth alone and makes the z integral converge.

Step 1. Substitute x = x′ + a/2, y = −y′, z = z′. The area element is unchanged. The integrand is periodic, so the shifted and reflected mesh gives the same integral as the original one.

Step 2. By the glide symmetry, U keeps its value. D(z) and exp(−isz) are untouched because G leaves z alone.

Step 3. The remaining exponential becomes

exp(−iπh) · exp[−i(2πhx′/a − 2πky′/b)].

The first factor is (−1)^h. The second belongs to the index pair (h,−k). At fixed s, therefore,

F_hk = (−1)^h F_h,−k.   (3)

Step 4. Set k = 0. Then F_h0 = (−1)^h F_h0, and for odd h this reads F_h0 = −F_h0. Hence

F_h0 = 0 for odd h.   (4)

No step restricts s or K, so (4) holds for every energy and every direction of incidence.

3. Multiple scattering

Now let the plane of incidence be parallel to the glide line, so that Ky = 0. Above the surface the full solution of (1) is

ψ = exp[i(Kx x − κ_00 z)] + Σ r_hk exp[i((Kx + 2πh/a)x + 2πky/b + κ_hk z)].   (5)

The coefficients r_hk contain scattering of every order.

Step 1. Define φ(r) = ψ(Gr). The Laplacian is unchanged by a shift in x and by a reversal of y, and U(Gr) = U(r). Therefore φ also solves (1).

Step 2. The incident part of φ is

exp(iKx a/2) · exp[i(Kx x − κ_00 z)],

which is the original incident wave times a constant. G does not touch z, so the scattered part of φ is still outgoing.

Step 3. Equation (1) is linear and its solution is unique by premise. A solution whose incident wave is multiplied by a constant is the original solution multiplied by that constant:

φ = exp(iKx a/2) ψ.   (6)

Step 4. Insert (5) into the left side of (6). The beam (h,k) gains the factor exp(iKx a/2)(−1)^h, and its y dependence changes to exp(−2πiky/b). It thus appears as a contribution to beam (h,−k). The normal wavenumbers match, κ_h,−k = κ_hk, because Ky = 0. Comparing the coefficients of beam (h,−k) on both sides and cancelling exp(iKx a/2) gives

r_h,−k = (−1)^h r_hk.   (7)

Step 5. For k = 0 and odd h, (7) reads r_h0 = −r_h0, so

r_h0 = 0 for odd h and Ky = 0.   (8)

Normal incidence is the case Kx = Ky = 0.

Incidence out of the glide plane. If Ky ≠ 0, the incident part of φ has −Ky in place of Ky. Steps 1 to 4 then connect two different directions of incidence:

r_h,−k(Kx, −Ky) = (−1)^h r_hk(Kx, Ky).   (9)

For k = 0 and odd h, the amplitude is an odd function of Ky. This forces a zero at Ky = 0 but leaves other values of Ky free. Section 5 gives a case in which the amplitude is not zero.

4. A scattering sheet with the symmetry of Rh(1 0 0)-(2×2)p4g-O

The label states that the surface mesh is twice the substrate mesh along both axes and that the plane group is p4g. The model below has this mesh and this group. Its positions and strengths are assumed, so its numbers belong to the model.

Positions. The mesh is square with edge A = a = b. All scatterers are projected onto the plane z = 0. In units of A, with the origin on a glide line, they sit at

O:  (0, −1/4), (1/2, 1/4)
Rh: (1/4 + d, −d), (3/4 + d, d), (1/4 − d, 1/2 − d), (3/4 − d, 1/2 + d)

G maps the first O onto the second, the first Rh onto the second and the third Rh onto the fourth, up to whole mesh vectors. The four Rh around the O at (0, −1/4) are displaced at right angles to their lines to that O, all in the clockwise sense. The glide contains a reflection, so the Rh around the other O are displaced counterclockwise.

There is a second glide, (x, y) → (1/2 − x, y + 1/2), along the other axis. Sections 2 and 3 with the axes exchanged show that the beams (0,k) with odd k vanish in single scattering, and to all orders when Kx = 0. At normal incidence both families vanish.

Potential. Each scatterer is a Gaussian of width w and attractive strength B_j, so that U = u(x,y)δ(z). The Fourier coefficients of u are

u_hk = −(1/A²) exp(−|g|²w²/2) Σ_j B_j exp[−2πi(hx_j + ky_j)],   (10)

with x_j and y_j in units of A. By the substitution of section 2, u_h,−k = (−1)^h u_hk.

Equation for the beams. Write g for the index pair (h,k) and 0 for (0,0). On both sides of the sheet, the scattered part of beam g is r_g exp(iκ_g|z|). Its slope jumps by 2iκ_g r_g at z = 0. Equation (1) requires this jump to equal the coefficient of beam g in uψ:

2iκ_g r_g = u_g + Σ_g′ u_(g−g′) r_g′.   (11)

Keep a finite set of beams, all propagating. In matrix form (11) is (2iκ − u)r = u e, where κ is diagonal and e has a single entry 1 at beam (0,0). This system has one solution. To see this, suppose (2iκ − u)v = 0. Then 2i v†κv = v†uv. The left side is imaginary and the right side is real, since u is Hermitian, so both are zero. As κ is positive, v = 0.

Why the double paths cancel. Dropping the sum in (11) gives the single-scattering amplitude u_g/(2iκ_g). Putting this into the sum gives the double-scattering amplitude

r_g⁽²⁾ = (1/2iκ_g) Σ_g′ u_(g−g′) u_g′ / (2iκ_g′).   (12)

Take g = (h,0) with odd h, and compare the paths through g′ = (h′,k′) and (h′,−k′). Their products of coefficients differ by the factor (−1)^(h−h′)(−1)^h′ = (−1)^h = −1. For Ky = 0 their denominators are equal, so the two paths cancel. A path with k′ = 0 vanishes by itself, because either h′ or h − h′ is odd. For Ky ≠ 0 and k′ ≠ 0, the two values of κ differ, and the pair leaves a remainder unless its products of coefficients are zero.

5. Numerical illustration

The assumed substrate mesh edge is 2.7 Å, which gives A = 5.4 Å. Each Rh is displaced by an assumed 0.2 Å. The components of this displacement along x and y both have length dA, so d = 0.0262. The assumed strengths are B = 10 Å for O and 20 Å for Rh, with an assumed width w = 0.3 Å. The beam set is also a model choice: h and k each run from −2 to 2.

Electrons of 100 eV have p = 5.12 Å⁻¹. They arrive at an angle θ from the surface normal with sin θ = 0.35, so the parallel wavevector has length p sin θ = 1.79 Å⁻¹. All beams of the set propagate under these conditions. Multiplying (11) by A/2π turns every term into a pure number, and the linear system is then solved to all orders of scattering.

The reflected current in a beam, as a fraction of the incident current through the surface, is (κ_g/κ_0)|r_g|².

Incidence along the glide line, K = (p sin θ, 0):
• beam (1,0): zero, as (8) requires;
• beam (0,1): fraction 2.17 × 10⁻⁵.

Incidence across the glide line, K = (0, p sin θ):
• beam (1,0): fraction 2.17 × 10⁻⁵.

The two nonzero fractions are equal, because the fourfold rotation of p4g combined with a glide turns one case into the other. In single scattering both beams are extinct for both directions, by (4) and its counterpart for the second glide. The nonzero fractions therefore come entirely from multiple scattering. Reversing Ky reverses the sign of the amplitude of beam (1,0), as (9) requires, and leaves its fraction unchanged.